# Why exchanging van der Pauw contact pairs cannot prove film uniformity

**Q:** I have a disc of monolayer MoS₂ with four contacts A, B, C, D in order around its rim. I sent current from A to B, read the voltage between C and D, and got 14.27 kΩ. Then I exchanged the pairs, with current through C and D and voltage across A and B, and got 14.27 kΩ again. The two currents crowd into opposite sides of the disc. If the two sides give the same resistance, the film must be uniform.

**A:** It need not be. For a linear film without a magnetic field the two readings agree however the conductivity varies from place to place. I will fix signs first. Let

$$R_{AB,CD}=\frac{V_D-V_C}{I},$$

with the current $I$ entering at A and leaving at B. The potential $V$ is what a voltmeter compares, the electrochemical potential divided by the charge. The built-in fields of a patchy film in equilibrium are therefore already accounted for. I assume a steady current, a local and isotropic sheet conductivity $\sigma(x,y)>0$, and $\mathbf j=\sigma\mathbf E$ with $\mathbf E=-\nabla V$.

Call your first measurement pattern 1 and the exchanged one pattern 2. Since $\nabla\cdot\mathbf j_1=\nabla\cdot\mathbf j_2=0$, the product rule gives

$$\nabla\cdot(V_1\mathbf j_2-V_2\mathbf j_1)=\nabla V_1\cdot\mathbf j_2-\nabla V_2\cdot\mathbf j_1=-(\mathbf E_1\cdot\mathbf j_2-\mathbf E_2\cdot\mathbf j_1).$$

Integrate over the film. On the left, the divergence theorem leaves the outward flux through the rim, which is nonzero only at the contacts. If each contact $k$ is an equipotential and $I_k$ is the current flowing inward there, the left side is $-\sum_k(V_{1k}I_{2k}-V_{2k}I_{1k})$. Cancelling the minus signs,

$$\sum_k\left(V_{1k}I_{2k}-V_{2k}I_{1k}\right)=\int(\mathbf E_1\cdot\mathbf j_2-\mathbf E_2\cdot\mathbf j_1)\,dA.\qquad(1)$$

Now use Ohm's law. The integrand is $\sigma\mathbf E_1\cdot\mathbf E_2-\sigma\mathbf E_2\cdot\mathbf E_1=0$ at every point, because both patterns see the same $\sigma$ at that point. Nothing requires $\sigma$ to be the same at different points.

On the left, pattern 2 has $I_{2C}=I$ and $I_{2D}=-I$, so the first sum is $I(V_{1C}-V_{1D})=-I^2R_{AB,CD}$. Pattern 1 has $I_{1A}=I$ and $I_{1B}=-I$, so the second sum is $I(V_{2A}-V_{2B})=-I^2R_{CD,AB}$. Hence

$$R_{CD,AB}-R_{AB,CD}=0 .$$

**Q:** The algebra is short, but my picture still bothers me. A bad region near A and B is crossed by a large current in one measurement and a small one in the other. Why do they not notice it differently?

**A:** Because a four-terminal reading does not weight a region by its current alone. Change the conductivity by $\delta\sigma(x,y)$ and mark quantities in the changed film with a prime. Repeat the derivation of (1) with pattern 1 in the changed film and pattern 2 in the original one. The integrand is now

$$\mathbf E_1'\cdot\sigma\mathbf E_2-\mathbf E_2\cdot(\sigma+\delta\sigma)\mathbf E_1'=-\delta\sigma\,\mathbf E_1'\cdot\mathbf E_2 ,$$

and the left side is $-I^2R'_{AB,CD}+I^2R_{CD,AB}$. Replacing $R_{CD,AB}$ by the equal $R_{AB,CD}$,

$$R'_{AB,CD}-R_{AB,CD}=\frac{1}{I^2}\int\delta\sigma\,\mathbf E_1'\cdot\mathbf E_2\,dA .$$

To first order in $\delta\sigma$ the prime on $\mathbf E_1'$ can be dropped. The weight of each region is then $\mathbf E_1\cdot\mathbf E_2$, the product of the field your current makes and the field a current through the voltage contacts would make. Exchanging the pairs swaps the factors and leaves the product alone. Your bad region has one large and one small factor in both measurements.

**Q:** Can you show me a film that is clearly bad and still passes?

**A:** Take a model disc of radius 10 µm with electron density $5\times10^{12}$ cm⁻² and mobility 30 cm²/Vs, which gives 41.6 kΩ per square. Add a smooth patch, 3.5 µm in rms width and centred 4.5 µm from the middle, where the density falls by up to 80 %. At the patch centre the local sheet resistance is 208 kΩ, five times higher. The contacts are 90° apart. Each injects current with a fixed Gaussian profile, 1.2 µm in rms width along the rim, and reads the potential averaged with the same profile. Equation (1) holds for such contacts too, with $V_k$ meaning that average.

Solving the current equation for this film gives

- $R_{AB,CD}=R_{CD,AB}=14.266$ kΩ,
- $R_{BC,DA}=R_{DA,BC}=11.806$ kΩ.

The discretised equations were not symmetric, so the agreement was not put in by hand. On a very coarse mesh the exchanged readings differed by up to 13 %. The relative difference fell at each refinement and reached $1.1\times10^{-8}$ on the finest mesh.

**Q:** Then I will use more of the data. Four contacts can be paired in several ways. Surely the complete set of readings exposes the patch.

**A:** Apart from exchanges and sign changes, there are three ways to split four contacts into two pairs, and the third reading follows from the other two. Measure all potentials from contact D, and let $G_{ki}$ be the potential at $k$ per unit current entering at $i$ and leaving at D. Equation (1) with a vanishing right side says $G_{ki}=G_{ik}$, and every element with an index D is zero. By superposition,

$$R_{AB,CD}=G_{CB}-G_{CA},\quad R_{BC,DA}=G_{AB}-G_{AC},\quad R_{AC,BD}=G_{BC}-G_{BA}.$$

Subtract the second from the first. The terms $-G_{CA}$ and $+G_{AC}$ cancel by symmetry, and what remains is the third:

$$R_{AC,BD}=R_{AB,CD}-R_{BC,DA}.$$

For the patchy disc this is $14.266-11.806=2.460$ kΩ, against a directly computed 2.461 kΩ; the last digit is rounding. You have two independent numbers, $R_1=R_{AB,CD}$ and $R_2=R_{BC,DA}$.

**Q:** Two numbers are enough for the van der Pauw equation. If the film were not uniform, would the equation not fail to have a solution?

**A:** It has a solution for any positive $R_1$ and $R_2$. In

$$e^{-\pi R_1/R_s}+e^{-\pi R_2/R_s}=1$$

the left side rises steadily from 0 to 2 as $R_s$ grows from zero to infinity, so it passes 1 once. For the patchy disc the root is $R_s=58.9$ kΩ. The exponents are $\pi\times14.266/58.90=0.761$ and $\pi\times11.806/58.90=0.630$, and the exponentials are 0.467 and 0.533, which add to 1.

One can also build a uniform film with the same two readings. Near a point contact on the rim, a current $I$ spreads over a half circle, so at distance $d$ the current density is $I/(\pi d)$ and the potential is $-(R_sI/\pi)\ln d$. On a disc of radius $a$ this potential has the same normal derivative all along the rest of the rim, because $\partial\ln d/\partial n=1/(2a)$ there. The leak through the rim therefore cancels between a source and a sink, and the logarithms are the solution.

Place the contacts at angles $0,\alpha,\pi,\pi+\alpha$. The chords are $AC=BD=2a$, $BC=DA=2a\cos(\alpha/2)$ and $AB=CD=2a\sin(\alpha/2)$. Adding the source and sink terms at D and C,

$$R_1=\frac{R_s}{\pi}\ln\frac{BD\cdot AC}{DA\cdot BC}=-\frac{R_s}{\pi}\ln\cos^2\frac{\alpha}{2},$$

and in the same way

$$R_2=\frac{R_s}{\pi}\ln\frac{AC\cdot BD}{AB\cdot CD}=-\frac{R_s}{\pi}\ln\sin^2\frac{\alpha}{2}.$$

The two exponentials are $\cos^2(\alpha/2)$ and $\sin^2(\alpha/2)$, so the van der Pauw equation is satisfied. Setting $\cos^2(\alpha/2)=0.467$ gives $\alpha=93.8°$. A uniform disc of 58.9 kΩ per square with point contacts at these angles gives 14.27 and 11.81 kΩ, like the patchy one.

**Q:** But I know where my contacts are. They sit at 90°, not 93.8°.

**A:** Then you have information that the exchange did not supply. On a uniform isotropic disc with identical contacts 90° apart, $R_1=R_2$ by symmetry. The patchy disc's ratio of $14.27/11.81=1.21$ therefore speaks against a uniform film, provided the positions are known well enough. The twin needs B and D to be displaced by 3.8°, which is 0.66 µm along a rim of radius 10 µm. That is less than the width of the contacts in this example.

**Q:** And if I find $R_1=R_2$ with well-placed contacts, is the film uniform at last?

**A:** No. Move the same patch to the middle of the disc. A rotation by 90° now maps the film onto itself and each contact onto the next, so $R_1=R_2$ by symmetry. The computed readings $R_{AB,CD}$, $R_{CD,AB}$ and $R_{BC,DA}$ are all 14.671 kΩ. The sheet resistance from the van der Pauw equation is $\pi\times14.671/\ln2=66.5$ kΩ, while the local value is 42.2 kΩ at the rim and 208 kΩ at the centre.

**Q:** What measurement would catch that film?

**A:** A second set of contacts at different positions. On a uniform isotropic film with point contacts every set returns the same $R_s$. I kept the film with the central patch and used four contacts 45° apart, crowded on one side. To see what contact width does by itself, I repeated both measurements on a uniform film of 41.6 kΩ.

| Film | $R_s$, contacts 90° apart | $R_s$, contacts 45° apart |
|---|---|---|
| Uniform | 42.1 kΩ | 43.2 kΩ |
| Central patch | 66.5 kΩ | 55.6 kΩ |

In the uniform film the crowded set reads 2.7 % higher, an effect of contact width. In the patchy film it reads 16 % lower. That difference rules out a uniform film here. The converse is again weaker: agreement between two sets excludes the patterns that would have separated them, and no others.

**Q:** So is the exchange a waste of time?

**A:** No. A disagreement beyond the noise is a warning: an assumption behind the zero on the right of (1) may have failed, or there may be a wiring fault, a voltage offset or a voltmeter that draws too much current. Agreement says less: if the film and the contacts are unchanged by a half turn of the disc, the two readings agree by symmetry even when the response is nonlinear. Suppose the conductivity depends on the potential, so that the two patterns see $\sigma_1$ and $\sigma_2$. The integrand becomes $(\sigma_2-\sigma_1)\mathbf E_1\cdot\mathbf E_2$, which need not integrate to zero. This happens in a gated film, because the channel potential changes the local electron density.

For the film with the off-centre patch on 90 nm of SiO₂, at 1 µA and with the current sink grounded, the resistance between A and B is 102 kΩ and the drop is 0.10 V. The exchanged readings then differ by 0.07 %. The same patch has moved the inferred $R_s$ from the 42.1 kΩ of the uniform film to 58.9 kΩ, a rise of 40 %, without contributing anything to the exchange difference in the linear limit.

**Q:** You keep saying "without a magnetic field". What changes with one?

**A:** The Hall term enters. With $\mathbf E=\rho\,\mathbf j+\rho_H\,\hat{\mathbf z}\times\mathbf j$, the $\rho$ terms cancel as before, but the Hall terms add:

$$\mathbf E_1\cdot\mathbf j_2-\mathbf E_2\cdot\mathbf j_1=\rho_H\left[\hat{\mathbf z}\cdot(\mathbf j_1\times\mathbf j_2)-\hat{\mathbf z}\cdot(\mathbf j_2\times\mathbf j_1)\right]=2\rho_H\,\hat{\mathbf z}\cdot(\mathbf j_1\times\mathbf j_2).$$

Equation (1) then gives

$$R_{CD,AB}-R_{AB,CD}=\frac{2}{I^2}\int\rho_H\,\hat{\mathbf z}\cdot(\mathbf j_1\times\mathbf j_2)\,dA.\qquad(2)$$

Suppose first that $\rho_H$ is uniform and the contacts are narrow. Write $j_x=\partial_y\psi$ and $j_y=-\partial_x\psi$. Then $\hat{\mathbf z}\cdot(\mathbf j_1\times\mathbf j_2)=\hat{\mathbf z}\cdot\nabla\times(\psi_1\nabla\psi_2)$, and Stokes' theorem turns the integral into $\oint\psi_1\,d\psi_2$, taken counterclockwise, the order in which I number the contacts. Along the rim $\psi$ changes by the outflowing current, so $\psi_2$ changes by $-I$ at C and $+I$ at D. Pattern 1 has no current contact between C and D, so $\psi_1$ has the same value at both and the integral vanishes.

For the diagonal pairs, A to C and B to D, $\psi_1$ is lower by $I$ at B than at D. The integral is $I^2$, and the readings differ by $2\rho_H$.

**Q:** So in a field, neighbouring pairs that disagree would reveal a nonuniform film?

**A:** They would reveal a nonuniform $\rho_H$, if the response is linear and the contacts are narrow. With one carrier type and a Hall factor of 1, as assumed here, $|\rho_H|=B/(en)$, so this concerns the density $n$ and not the mobility. In a real film the Hall factor depends on how the carriers scatter, and it too can vary from place to place. At 1 T the off-centre density patch gives a difference of 11.7 Ω, both from the two readings and from the integral in (2). That is 0.08 % of the reading. With the density patch at the centre the difference vanishes, because a half turn of the disc exchanges the two pairs; agreement therefore does not prove that $\rho_H$ is uniform. If instead the mobility varies by the off-centre pattern at fixed density, the neighbouring pairs agree to within $1.1\times10^{-8}$ of the reading, while the diagonal pairs differ by 249.7 Ω, which is $2B/(en)$. These model contacts inject a fixed current profile and do not force the rim to one potential; metal contacts of the same width partly short the Hall voltage, and neither result then need hold exactly.

If you reverse the field when you exchange the pairs, $\rho_H$ changes sign in pattern 2, the two Hall terms cancel, and $R_{AB,CD}(B)=R_{CD,AB}(-B)$ for any of these films.

**Q:** How does this compare with my actual device?

**A:** The density and mobility are rough typical values for monolayer MoS₂ at room temperature; the 80 % patch is chosen to be strong. The mobility corresponds to a nominal mean free path of about 1 nm. This is shorter than the electron wavelength, so it should not be read as a literal free flight, but it is so far below the 3.5 µm of the patch that a local Ohm's law is a reasonable assumption at room temperature. The sheet resistances, 41.6 and 208 kΩ, lie above $h/e^2=25.8$ kΩ, where the mobility of real MoS₂ generally depends on the density. The density patch at fixed mobility, the Hall resistivity $B/(en)$ and the self-gating figures are therefore values for the model. The zero-field equality needs only a local, linear conductivity. Real devices break the assumption of a linear, offset-free response. Self-gating costs 0.07 % here. A contact temperature difference of 0.1 K with an assumed Seebeck coefficient of 0.3 mV/K adds 30 µV to a signal of 14.3 mV, or 0.2 %. An offset that stays fixed when the current is reversed drops out of $[V(I)-V(-I)]/2I$. A stray field of 0.05 mT contributes about $4\times10^{-6}$ % for these neighbouring pairs. Contact resistance is left out of these estimates. It raises the film potential above the grounded lead, which matters when the two current sinks, B and D, have different contact resistances: with 100 kΩ at one and none at the other, the self-gating error in this film grows to between 0.7 and 0.9 %. The oxide has a relative permittivity of 3.9; the numerical output below lists most of the other inputs.

**Q:** Then my two readings of 14.27 kΩ tell me that the measurement behaved linearly, to the precision I read it.

**A:** They are consistent with that, and with a uniform film, and with the patchy disc above, whose reading is also 14.27 kΩ. To learn about the film, compare $R_1$ with $R_2$ for contacts of known position, and then move the contacts.

## Computed results

```
Density outside patch: 5.00e+12 cm^-2
Mobility: 30.0 cm2/Vs
Disc radius: 10.0 um
Oxide thickness: 90 nm
Current: 1.0 uA
Temperature: 300 K
Rms contact width along rim: 1.20 um
Density reduction at patch centre: 80 %
Rms patch width: 3.50 um
Off-centre patch distance from centre: 4.50 um
Off-centre patch direction from contact A: 20 deg
Sheet resistance outside patch: 41.6101 kohm
Sheet resistance at patch centre: 208.0503 kohm
Off-centre: 1/(area-mean sheet conductivity): 50.5710 kohm
Off-centre: R(AB,CD): 14.266137 kohm
Off-centre: R(CD,AB): 14.266137 kohm
Off-centre: R(BC,DA): 11.805576 kohm
Off-centre: R(DA,BC): 11.805576 kohm
Off-centre: R(AC,BD): 2.460561 kohm
Off-centre: van der Pauw sheet resistance: 58.9004 kohm
Relative exchange mismatch, 4 radii x 16 angles: 1.3e-01
Relative exchange mismatch, 9 radii x 32 angles: 1.5e-03
Relative exchange mismatch, 18 radii x 64 angles: 3.3e-05
Relative exchange mismatch, 22 radii x 80 angles: 2.6e-06
Relative exchange mismatch, 30 radii x 88 angles: 1.1e-08
Relative shift of R(AB,CD), last two meshes: 2.8e-06
Uniform twin: contact angle A to B: 93.76 deg
Uniform twin: R(AB,CD): 14.2660 kohm
Uniform twin: R(BC,DA): 11.8055 kohm
Centred patch: R(AB,CD): 14.670701 kohm
Centred patch: R(CD,AB): 14.670701 kohm
Centred patch: R(BC,DA): 14.670701 kohm
Centred patch: van der Pauw, contacts 90 deg apart: 66.4929 kohm
Centred patch: van der Pauw, contacts 45 deg apart: 55.5980 kohm
Uniform film: R(AB,CD): 9.2785 kohm
Uniform film: van der Pauw, contacts 90 deg apart: 42.0537 kohm
Uniform film: van der Pauw, contacts 45 deg apart: 43.1743 kohm
Magnetic field: 1.0 T
Density patch in field: R(CD,AB)-R(AB,CD): 11.654 ohm
Same difference from area integral: 11.654 ohm
Mobility patch in field: relative neighbour mismatch: 1.1e-08
Mobility patch in field: diagonal difference: 249.660 ohm
Twice the uniform Hall resistance: 249.660 ohm
Self-gating: exchange mismatch: 0.0656 %
Stray field assumed: 0.050 mT
Stray field: exchange mismatch, scaled linearly: 4.1e-06 %
Seebeck coefficient assumed: 0.30 mV/K
Contact temperature difference assumed: 0.10 K
Thermovoltage / signal, before current reversal: 0.210 %
Film resistance between current contacts A and B: 101.77 kohm
Mean Joule heating across oxide: 2.1e-05 K
Voltmeter input resistance assumed: 10 Gohm
Voltmeter loading, film resistance / input resistance: 1.0e-05
Thermal mean free path (mass 0.5 electron masses): 1.15 nm
```
